Local activity and Hopf point of an electrothermal memristor

PROBLEM

A model threshold switch consists of a NbOx film between two metal electrodes. Its premises:

– The conducting core has one temperature T.
– Transport is of Poole-Frenkel type with a trap barrier Ea. The field lowering of the barrier is set to zero, so the device obeys v = R(T) i with R(T) = R∞ exp(Ea/(kT)).
– Joule heat leaves by Newton cooling to surroundings at T0:
  Cth dT/dt = v i − G (T − T0).

Data:

– surroundings: T0 = 300 K
– core temperature at the bias point: T = 450 K
– barrier, assumed: Ea = 0.22 eV
– resistance prefactor, assumed: R∞ = 10 Ω
– thermal conductance, assumed: G = 10⁻⁶ W/K
– heat capacity of the core, assumed: Cth = 10⁻¹⁵ J/K
– Boltzmann constant: k = 8.6173 × 10⁻⁵ eV/K

All numerical results below belong to this model.

(a) Derive the small-signal impedance Z(s) at a bias point.
(b) Find the condition on Ea for local activity, and the core temperatures at which it occurs.
(c) Compute the bias current and voltage, the pole of Z, and the frequency band with Re Z < 0.
(d) An ideal source feeds a constant current I > 0 into the device with a capacitor C in parallel. Find the critical C and the frequency there.
(e) Decide what happens for C = 0.3 pF and for C = 0.5 pF.

Conventions: j² = −1. Small signals vary as exp(st), with s = jω for a steady sinusoid. Current and voltage are counted positive for power entering the device. With a stable pole of Z, the device is called locally active if Re Z(jω) < 0 at some real ω.


SOLUTION

(a) Impedance

At a bias point heating balances cooling:

  i² R(T) = G (T − T0).   (1)

For fixed i the left side falls with T and the right side rises from zero at T0. Each current therefore has one bias temperature.

The Arrhenius law gives

  dR/dT = −R Ea/(kT²).

Define two quantities:

  a = (T − T0) Ea/(kT²),   τ = Cth/G.

Units: K · eV/(eV/K · K²) = 1, so a is a pure number. (J/K)/(W/K) = s, so τ is a time.

With (1), the heating term responds to temperature as

  i² dR/dT = −G (T − T0) Ea/(kT²) = −G a.   (2)

Linearise the heat balance, with power written as i²R:

  s Cth δT = 2iR δi + i² (dR/dT) δT − G δT.

Insert (2) and solve:

  δT = 2iR δi / [G (sτ + 1 + a)].

Linearise v = R i:

  δv = R δi + i (dR/dT) δT.

Insert δT and use (2) again:

  δv/δi = R + 2R i² (dR/dT) / [G (sτ + 1 + a)] = R [1 − 2a/(sτ + 1 + a)].

Hence

  Z(s) = R (sτ + 1 − a)/(sτ + 1 + a).   (3)

The pole s = −(1 + a)/τ is negative, so the device alone is stable under current drive. The zero s = (a − 1)/τ is positive for a > 1. Under voltage drive δv = 0, and the zero is then the natural rate: for a > 1 the same bias point is unstable.

Static check. From (1), i² = G(T − T0)/R and v² = G(T − T0)R. Logarithmic derivatives along the bias curve are

  d ln(v²)/dT = (1 − a)/(T − T0),
  d ln(i²)/dT = (1 + a)/(T − T0).

Their ratio, multiplied by v/i = R, gives dv/di = R (1 − a)/(1 + a). This equals Z(0) from (3).


(b) Condition for local activity

Put s = jω in (3) and multiply numerator and denominator by the conjugate of the denominator:

  Re Z(jω) = R [ω²τ² + 1 − a²] / [(1 + a)² + ω²τ²].   (4)

The denominator is positive. For a ≤ 1 the real part is nowhere negative. For a > 1 it is negative when

  |ω|τ < √(a² − 1).   (5)

A signal current of amplitude i₁ brings the mean signal power ½ i₁² Re Z into the device. In band (5) this power is negative: the device delivers signal power to the circuit.

Now find where a > 1 is possible. Let θ = Ea/k. Then

  a(T) = θ (T − T0)/T²,   da/dT = θ (2T0 − T)/T³.

The maximum lies at T = 2T0 and equals

  a_max = θ/(4T0) = Ea/(4kT0).

So a > 1 requires Ea > 4kT0. Here 4kT0 = 0.103 eV, and Ea = 0.22 eV exceeds it. The maximum is a_max = 2.13, at T = 600 K.

The limits of the active range follow from a = 1, that is T² − θT + θT0 = 0:

  T₁,₂ = (θ/2) [1 ∓ √(1 − 4T0/θ)].

With θ = 2553 K:

  T₁ = 347.2 K,   T₂ = 2206 K.

The model is locally active for T₁ < T < T₂. The given bias temperature lies in this range.


(c) Bias point and active band

Resistance:

  R = 10 Ω × exp[0.22 eV/(k × 450 K)] = 2910 Ω.

Heating power:

  P = G (T − T0) = 10⁻⁶ W/K × 150 K = 0.150 mW.

Current and voltage:

  i = √(P/R) = 0.227 mA,
  v = √(P R) = 0.661 V.

Activity parameter:

  a = 150 K × 0.22 eV / [k × (450 K)²] = 1.89.

Thermal time:

  τ = 10⁻¹⁵ J/K / (10⁻⁶ W/K) = 1.00 ns.

Pole of Z:

  s = −(1 + a)/τ = −2.89 ns⁻¹.

Differential resistance at zero frequency:

  Z(0) = R (1 − a)/(1 + a) = −897 Ω.

Upper edge of the active band:

  ω = √(a² − 1)/τ = 1.61 ns⁻¹,
  f = ω/(2π) = 0.255 GHz.

The signs agree with the static curve. By the logarithmic derivatives in (a), v rises with T up to T₁ and falls from T₁ to T₂, while i rises throughout. At T₁ the curve has v = 0.858 V and i = 0.0550 mA. The bias point has a lower voltage and a higher current.


(d) Parallel capacitor under current bias

The source current divides between capacitor and device:

  I = C dv/dt + i.

At the bias point dv/dt = 0, so i = I whatever the value of C. For small deviations, 0 = sC δv + δi with δv = Z δi. A nonzero deviation needs

  1 + sC Z(s) = 0.

Insert (3) and multiply by sτ + 1 + a:

  RCτ s² + [τ − RC(a − 1)] s + (1 + a) = 0.   (6)

The first and last coefficients are positive, so the product of the roots is positive. Both roots have negative real parts if the middle coefficient is positive, and both have positive real parts if it is negative. For a ≤ 1 the middle coefficient is positive at every C, and the bias point stays stable. For a > 1 it changes sign at

  C_H = τ/[R(a − 1)].   (7)

Units: s/Ω = F.

At C_H equation (6) reduces to s² = −(1 + a)/(RC_Hτ). With (7) the roots are s = ±jω_H, where

  ω_H = √(a² − 1)/τ.   (8)

This is the band edge (5). There Re Z = 0, and the capacitor cancels the remaining reactive part of the device.

For a complex pair the real part of the roots of (6) is

  σ = ½ [(a − 1)/τ − 1/(RC)],   dσ/dC = 1/(2RC²) > 0.   (9)

The pair therefore crosses the imaginary axis with nonzero speed as C grows. This is the linear crossing condition of a Hopf point.

Numbers:

  C_H = 1.00 ns / [2910 Ω × (1.89 − 1)] = 0.386 pF,
  ω_H = 1.61 ns⁻¹,   f_H = 0.255 GHz.


(e) The two capacitors

For a complex pair s = σ ± jΩ, the product of the roots of (6) gives

  Ω = √[(1 + a)/(RCτ) − σ²].

C = 0.3 pF, below C_H:

  σ = −0.127 ns⁻¹,   Ω = 1.82 ns⁻¹.

A small disturbance rings and decays. The circuit returns to its bias point.

C = 0.5 pF, above C_H:

  σ = 0.102 ns⁻¹,   Ω = 1.41 ns⁻¹.

A small disturbance rings and grows.

It remains to show that the growth ends in a sustained oscillation. The full circuit has two state variables:

  C dv/dt = I − v/R(T),
  Cth dT/dt = v²/R(T) − G (T − T0).

Consider the rectangle 0 ≤ v ≤ I R(T0), T0 ≤ T ≤ Tm, with Tm fixed by

  G (Tm − T0) = [I R(T0)]²/R∞.

Check its four sides, using R∞ < R(T) ≤ R(T0):

– At v = 0: C dv/dt = I > 0.
– At v = I R(T0): v/R(T) ≥ I, so dv/dt ≤ 0.
– At T = T0: Cth dT/dt = v²/R(T0) ≥ 0.
– At T = Tm: v²/R(Tm) ≤ [I R(T0)]²/R∞, so dT/dt ≤ 0.

No trajectory leaves the rectangle. By (a) it contains one equilibrium, the bias point. For C > C_H both roots have positive real parts, so the bias point repels all nearby trajectories. The Poincaré-Bendixson theorem, which applies to smooth systems with two state variables, then states that every trajectory in the rectangle, other than the bias point itself, approaches a periodic orbit.


RESULT

For a > 1 the device is locally active with a stable pole. With a parallel capacitor under constant current:

– C < C_H = 0.386 pF: the bias point is stable against small disturbances.
– C > C_H: the bias point is unstable, and the circuit oscillates.

Of the two given capacitors, the one of 0.5 pF gives a self-sustained oscillator. The rates σ and Ω describe small deviations from the bias point.